# Why a 3.1 eV Gap Does Not Guarantee Two 1 eV Barriers: verification in Python

```python
# RESULT UNDER TEST: an insulator gap above (silicon gap + 2 eV) is necessary,
# but not sufficient, for 1 eV barriers for both electrons and holes on silicon.
# The gap fixes only the sum of the barriers; the alignment fixes the split.
# Symbols: gap = band gap, chi = electron affinity, cnl = charge neutrality level
# above the valence edge (all eV); S = dipole pinning factor (1: no dipole);
# electron barrier = Ec(oxide)-Ec(Si); hole barrier = Ev(Si)-Ev(oxide).
# Material values are rough typical ones. Wave mechanics uses eV and nm.
import numpy as np
from mpmath import polylog
from scipy import constants as c
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

q, m0, hbar, eps0 = c.e, c.m_e, c.hbar, c.epsilon_0
kB = c.k / q                                  # eV/K
HB = hbar**2 / (2 * m0) / q * 1e18            # hbar^2/(2 m0), eV nm^2
si = dict(gap=1.12, chi=4.05, cnl=0.20)
sto = dict(gap=3.3, chi=3.9, cnl=2.6)
hfo = dict(gap=5.8, chi=2.5, cnl=3.7)
T_room, T_hot = 300.0, 358.15
target = 1.0


def show(label, value, unit="", fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---- What the gap alone permits: scan all alignments from band edges ----
def scan_alignments(gap):
    ec_ox = np.arange(-1.0, gap + 1.0, 0.001)     # silicon Ec is zero
    ev_ox = ec_ox - gap
    smaller = np.minimum(ec_ox, -si["gap"] - ev_ox)
    return smaller.max(), ec_ox[smaller >= target - 1e-9]


for gap in (2.8, 3.3, 5.8):
    best, allowed = scan_alignments(gap)
    assert abs(best - (gap - si["gap"]) / 2) < 0.001
    assert (len(allowed) > 0) == (gap >= si["gap"] + 2 * target)
best_sto, allowed_sto = scan_alignments(sto["gap"])
window = sto["gap"] - si["gap"] - 2 * target
assert abs(np.ptp(allowed_sto) - window) < 0.003

# ---- Interface dipole: closed formula against numerical Poisson solution ----
N_int = 1e18                 # interface states, both sides in series: Ns*Nox/(Ns+Nox), 1/(m^2 eV)
delta = 0.25e-9              # dipole length, m
eps_int = 2.0                # relative permittivity inside the dipole
S = 1 / (1 + q * N_int * delta / (eps0 * eps_int))


def electron_barrier(ox, s, sc=si):
    vacuum_rule = sc["chi"] - ox["chi"]
    neutral_rule = (ox["gap"] - ox["cnl"]) - (sc["gap"] - sc["cnl"])
    return s * vacuum_rule + (1 - s) * neutral_rule


def poisson_barrier(ox):
    x = np.linspace(-0.1e-9, 0.35e-9, 6001)
    w = 0.01e-9
    bell = lambda x0: np.exp(-((x - x0) / w)**2 / 2) / (w * np.sqrt(2 * np.pi))
    level_ox = -ox["chi"] - ox["gap"] + ox["cnl"]
    level_si = -si["chi"] - si["gap"] + si["cnl"]

    def potential_step(shift):
        moved = N_int * (level_ox - shift - level_si)   # electrons to silicon
        rho = q * moved * (bell(delta) - bell(0.0))
        field = cumulative_trapezoid(rho / (eps0 * eps_int), x, initial=0)
        return -np.trapezoid(field, x) if hasattr(np, "trapezoid") \
            else -np.trapz(field, x)

    shift = brentq(lambda d: potential_step(d) - d, -5, 5)
    return -ox["chi"] - shift + si["chi"]


for oxide in (sto, hfo):
    assert abs(poisson_barrier(oxide) - electron_barrier(oxide, S)) < 1e-4
cbo = electron_barrier(sto, S)
vbo = sto["gap"] - si["gap"] - cbo
cbo_hfo = electron_barrier(hfo, S)
vbo_hfo = hfo["gap"] - si["gap"] - cbo_hfo
assert abs(cbo) < 0.2 and vbo > target
assert min(cbo_hfo, vbo_hfo) > target

# Input errors: oxide chi and cnl by 0.3 eV, silicon cnl by 0.2 eV, any S.
spread = [electron_barrier(dict(gap=3.3, chi=3.9 + a, cnl=2.6 + b), s,
                           dict(si, cnl=0.2 + d))
          for a in (-.3, 0, .3) for b in (-.3, 0, .3)
          for d in (-.2, 0, .2) for s in np.linspace(0, 1, 21)]
assert max(spread) < target
dipole_needed = target - cbo
dipole_charge = dipole_needed * eps0 * eps_int / (q * delta) * 1e-4
surface_atoms = 2 / (0.543e-7)**2             # Si(100), 1/cm^2

# ---- Thermionic supply: formula against wave-vector integration ----
A_rich = q * m0 * c.k**2 / (2 * np.pi**2 * hbar**3) * 1e-4   # A/(cm^2 K^2)


def supply(phi, T):
    return A_rich * T**2 * float(-polylog(2, -np.exp(-phi / (kB * T))).real)


def supply_from_k_space(phi, T):
    node, weight = np.polynomial.legendre.leggauss(200)
    k_th = np.sqrt(2 * m0 * c.k * T) / hbar
    lo, hi = np.sqrt(phi / (kB * T)), np.sqrt(phi / (kB * T) + 45)
    uz, wz = lo + (hi - lo) * (node + 1) / 2, weight * (hi - lo) / 2
    up, wp = np.sqrt(45) * (node + 1) / 2, weight * np.sqrt(45) / 2
    occupation = 1 / (1 + np.exp(uz[:, None]**2 + up[None, :]**2))
    total = (wz * uz) @ occupation @ (wp * up) * 2 * np.pi * k_th**4
    return 2 * q * hbar / m0 * total / (2 * np.pi)**3 * 1e-4


for phi in (0.0, 0.1, 1.0):
    assert abs(supply_from_k_space(phi, T_room) / supply(phi, T_room) - 1) < 1e-5
assert abs(supply(0, T_room) / (A_rich * T_room**2) - np.pi**2 / 12) < 1e-9

# ---- Film, bias, and exact transmission through the sloping barrier ----
L_ox, V_ox, k_ox, m_ox = 10.0, 0.2, 100.0, 0.3   # nm, V, relative, m0
F_ox = V_ox / L_ox                               # V/nm


def transmission(E, barrier, drop, width, slices=200):
    wave = lambda V: np.sqrt((E - V) * m_ox / HB + 1e-12j)
    k_left, k_right = wave(0.0), wave(-drop)
    psi, slope = np.ones_like(k_right), 1j * k_right
    d = width / slices
    for j in reversed(range(slices)):
        k = wave(barrier - drop * (j + 0.5) / slices)
        cs, sn = np.cos(k * d), np.sin(k * d)
        psi, slope = psi * cs - slope * sn / k, psi * k * sn + slope * cs
    incident = (psi + slope / (1j * k_left)) / 2
    return k_right.real / (k_left.real * abs(incident)**2)


E_test = np.array([0.1, 0.4, 0.8])
kappa = np.sqrt((1 - E_test) * m_ox / HB)
rectangular = 1 / (1 + np.sinh(2 * kappa)**2 / (4 * E_test * (1 - E_test)))
assert np.allclose(transmission(E_test, 1.0, 0.0, 2.0), rectangular, rtol=1e-6)


def injected_current(barrier, T):
    E = np.linspace(1e-6, max(barrier, 0) + 35 * kB * T, 8001)
    part = transmission(E, barrier, V_ox, L_ox) * np.log1p(np.exp(-E / (kB * T)))
    running = cumulative_trapezoid(part, E, initial=0)
    below = np.interp(max(barrier, 0), E, running) / running[-1]
    return A_rich * T**2 * running[-1] / (kB * T), below


J_sto, _ = injected_current(cbo, T_room)
J_ref, below_ref = injected_current(target, T_room)
assert J_sto / J_ref > 1e12

# ---- Space-charge limit: closed formula against field integration ----
mobility = 5e-4                                  # m^2/(V s)
L_m, eps_ox = L_ox * 1e-9, k_ox * eps0
J_space = 9 / 8 * eps_ox * mobility * V_ox**2 / L_m**3
field = np.linspace(0, 4 * V_ox / L_m, 40001)
place = cumulative_trapezoid(eps_ox * mobility * field / J_space, field, initial=0)
voltage = cumulative_trapezoid(field, place, initial=0)
assert abs(np.interp(L_m, place, voltage) / V_ox - 1) < 1e-4
J_space *= 1e-4                                  # A/cm^2
assert min(J_space, J_sto) > 1.0

# ---- Effects that lower the barrier seen from the silicon Fermi level ----
n_sheet = eps_ox * F_ox * 1e9 / q                # 1/m^2
F_si = F_ox * k_ox / 11.7                        # V/nm
m_si = 0.916
airy_level = -ai_zeros(1)[0][0] * (HB / m_si * F_si**2)**(1 / 3)


def solve_stack(offset):
    h = 0.02
    x = np.arange(-10 + h, L_ox - h / 2, h)
    in_si = x < -h / 2
    V = np.where(in_si, -F_si * x, offset - F_ox * x)
    edges = np.append(x - h / 2, x[-1] + h / 2)
    link = HB / np.where(edges < 0, m_si, m_ox) / h**2
    energy, state = eigh_tridiagonal(V + link[:-1] + link[1:], -link[1:-1])
    boltz = np.exp(-(energy - energy[0]) / (kB * T_room))
    in_silicon = (state[in_si]**2).sum(axis=0)
    return energy[0], (boltz * in_silicon).sum() / boltz.sum()


# A very high oxide step acts as a hard wall.
assert abs(solve_stack(1e4)[0] - airy_level) < 1e-3
level_ref, held_ref = solve_stack(target)
_, held_sto = solve_stack(cbo)
assert level_ref < airy_level and held_ref > 0.98 and held_sto < 0.05

dos = 2 * 0.19 * m0 / (np.pi * hbar**2) * q      # two valleys, 1/(m^2 eV)


def filling(T):
    return kB * T * np.log(np.expm1(n_sheet / (dos * kB * T)))


for T in (T_room, T_hot):
    mu = filling(T)
    count = quad(lambda E: dos / (1 + np.exp((E - mu) / (kB * T))), 0, 2,
                 points=[mu])[0]
    assert abs(count / n_sheet - 1) < 1e-6

eps_fast = 5.5
image = np.sqrt(q * F_ox * 1e9 / (4 * np.pi * eps_fast * eps0))
coulomb = q / (16 * np.pi * eps_fast * eps0) * 1e9      # eV nm
top = minimize_scalar(lambda x: F_ox * x + coulomb / x, bounds=(0.05, 10),
                      method="bounded", options=dict(xatol=1e-9))
assert abs(top.fun - image) < 1e-7
phi_worst = target - airy_level - filling(T_hot) - image
J_worst, below_worst = injected_current(phi_worst, T_hot)
assert J_ref < J_worst < 1.0
valley_factor = 2 * 0.19 + 4 * np.sqrt(0.19 * 0.916)

# ---- Printed results ----
show("Silicon gap", si["gap"], "eV")
show("Silicon electron affinity", si["chi"], "eV")
show("Silicon neutrality level above valence edge", si["cnl"], "eV")
show("SrTiO3 gap", sto["gap"], "eV")
show("SrTiO3 electron affinity", sto["chi"], "eV")
show("SrTiO3 neutrality level above valence edge", sto["cnl"], "eV")
show("HfO2 gap", hfo["gap"], "eV")
show("HfO2 electron affinity", hfo["chi"], "eV")
show("HfO2 neutrality level above valence edge", hfo["cnl"], "eV")
show("Minimum gap for two 1 eV barriers", si["gap"] + 2 * target, "eV")
show("SrTiO3 sum of barriers", sto["gap"] - si["gap"], "eV")
show("SrTiO3 best possible smaller barrier", best_sto, "eV")
show("SrTiO3 width of allowed alignment window", window, "eV")
show("Interface state density, both sides in series", N_int * 1e-4, "1/(cm2 eV)", ".2e")
show("Dipole length", delta * 1e9, "nm")
show("Dipole relative permittivity", eps_int)
show("Pinning factor S", S)
show("SrTiO3 electron barrier, S=1", electron_barrier(sto, 1), "eV")
show("SrTiO3 electron barrier, S=0", electron_barrier(sto, 0), "eV")
show("SrTiO3 electron barrier, model S", cbo, "eV")
show("SrTiO3 hole barrier, model S", vbo, "eV")
show("HfO2 electron barrier, model S", cbo_hfo, "eV")
show("HfO2 hole barrier, model S", vbo_hfo, "eV")
show("SrTiO3 lowest electron barrier with input errors", min(spread), "eV")
show("SrTiO3 highest electron barrier with input errors", max(spread), "eV")
show("Extra dipole step needed for 1 eV", dipole_needed, "eV")
show("Extra net dipole charge needed, after interface-state screening", dipole_charge, "e/cm2", ".2e")
show("Si(100) surface atom density", surface_atoms, "1/cm2", ".2e")
show("Film thickness", L_ox, "nm", ".1f")
show("Film relative permittivity", k_ox, "", ".0f")
show("Equivalent SiO2 thickness (permittivity 3.9)", 3.9 / k_ox * L_ox, "nm")
show("Oxide voltage drop", V_ox, "V")
show("Oxide field", F_ox * 10, "MV/cm")
show("Oxide field / rough breakdown field 1.5 MV/cm", F_ox * 10 / 1.5)
show("Sheet electron density", n_sheet * 1e-4, "1/cm2", ".2e")
show("Oxide electron mass", m_ox, "m0")
show("Richardson constant", A_rich, "A/(cm2 K2)", ".1f")
show("Classical supply, zero barrier, 300 K", supply(0, 300), "A/cm2", ".2e")
show("Classical supply, 1 eV barrier, 300 K", supply(1, 300), "A/cm2", ".2e")
show("SrTiO3 injection, one free-electron band with Fermi level at its edge, 300 K", J_sto, "A/cm2", ".2e")
show("1 eV reference injection, 300 K", J_ref, "A/cm2", ".2e")
show("Ratio of these injection currents", J_sto / J_ref, "", ".2e")
show("Reference current share below barrier top", below_ref)
show("Film mobility", mobility * 1e4, "cm2/Vs", ".1f")
show("Space-charge-limited current", J_space, "A/cm2", ".2e")
show("One-electron Boltzmann share in Si, 1 eV barrier", held_ref, "", ".5f")
show("One-electron Boltzmann share in Si, SrTiO3", held_sto, "", ".2e")
show("Silicon surface field", F_si * 10, "MV/cm")
show("Confinement energy, hard-wall bound", airy_level, "eV")
show("Confinement energy, 1 eV wall", level_ref, "eV")
show("Subband filling energy, 358 K", filling(T_hot), "eV")
show("Image-force lowering, upper bound", image, "eV")
show("1 eV barrier after all lowerings, 358 K", phi_worst, "eV")
show("Reference current after all lowerings, 358 K", J_worst, "A/cm2", ".2e")
show("Its share below barrier top", below_worst)
show("Silicon valley factor on emission prefactor", valley_factor)
show("Gate return Boltzmann factor, 300 K", np.exp(-V_ox / (kB * 300)), "", ".2e")
print("ALL CHECKS PASSED")
```

Printed output:

```
Silicon gap: 1.120 eV
Silicon electron affinity: 4.050 eV
Silicon neutrality level above valence edge: 0.200 eV
SrTiO3 gap: 3.300 eV
SrTiO3 electron affinity: 3.900 eV
SrTiO3 neutrality level above valence edge: 2.600 eV
HfO2 gap: 5.800 eV
HfO2 electron affinity: 2.500 eV
HfO2 neutrality level above valence edge: 3.700 eV
Minimum gap for two 1 eV barriers: 3.120 eV
SrTiO3 sum of barriers: 2.180 eV
SrTiO3 best possible smaller barrier: 1.090 eV
SrTiO3 width of allowed alignment window: 0.180 eV
Interface state density, both sides in series: 1.00e+14 1/(cm2 eV)
Dipole length: 0.250 nm
Dipole relative permittivity: 2.000
Pinning factor S: 0.307
SrTiO3 electron barrier, S=1: 0.150 eV
SrTiO3 electron barrier, S=0: -0.220 eV
SrTiO3 electron barrier, model S: -0.107 eV
SrTiO3 hole barrier, model S: 2.287 eV
HfO2 electron barrier, model S: 1.293 eV
HfO2 hole barrier, model S: 3.387 eV
SrTiO3 lowest electron barrier with input errors: -0.720 eV
SrTiO3 highest electron barrier with input errors: 0.450 eV
Extra dipole step needed for 1 eV: 1.107 eV
Extra net dipole charge needed, after interface-state screening: 4.89e+13 e/cm2
Si(100) surface atom density: 6.78e+14 1/cm2
Film thickness: 10.0 nm
Film relative permittivity: 100
Equivalent SiO2 thickness (permittivity 3.9): 0.390 nm
Oxide voltage drop: 0.200 V
Oxide field: 0.200 MV/cm
Oxide field / rough breakdown field 1.5 MV/cm: 0.133
Sheet electron density: 1.11e+13 1/cm2
Oxide electron mass: 0.300 m0
Richardson constant: 120.2 A/(cm2 K2)
Classical supply, zero barrier, 300 K: 8.90e+06 A/cm2
Classical supply, 1 eV barrier, 300 K: 1.72e-10 A/cm2
SrTiO3 injection, one free-electron band with Fermi level at its edge, 300 K: 6.87e+06 A/cm2
1 eV reference injection, 300 K: 3.99e-10 A/cm2
Ratio of these injection currents: 1.72e+16
Reference current share below barrier top: 0.767
Film mobility: 5.0 cm2/Vs
Space-charge-limited current: 1.99e+06 A/cm2
One-electron Boltzmann share in Si, 1 eV barrier: 0.98675
One-electron Boltzmann share in Si, SrTiO3: 3.06e-04
Silicon surface field: 1.709 MV/cm
Confinement energy, hard-wall bound: 0.250 eV
Confinement energy, 1 eV wall: 0.228 eV
Subband filling energy, 358 K: 0.066 eV
Image-force lowering, upper bound: 0.072 eV
1 eV barrier after all lowerings, 358 K: 0.612 eV
Reference current after all lowerings, 358 K: 7.67e-02 A/cm2
Its share below barrier top: 0.688
Silicon valley factor on emission prefactor: 2.049
Gate return Boltzmann factor, 300 K: 4.37e-04
ALL CHECKS PASSED
```
